# Why Step-Density Waves Stand Still While Steps Flow Through Them: a numerical check

```python
"""
Result under test: density disturbances in a train of atomic steps move at
c = dq/drho, where rho = step density and q = rho*v = step flux.
Without desorption q equals the deposition rate F, hence c = 0: long waves
stand still while steps flow through them at v = F/rho.

Symbols: L = terrace width = 1/rho; D = adatom diffusion coefficient;
tau = adatom lifetime before desorption; x_s = sqrt(D*tau);
theta = adatom coverage; phi = 2*pi/(steps per wavelength).
Steps descend toward +x, and growth moves them toward +x.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp
from scipy.optimize import minimize_scalar


def terrace(width, rate, diffusion, inverse_tau, theta_eq, barrier_length=0.0):
    """Solve the adatom problem; return flux to left step, to right step,
    and the excess coverage at mid-terrace. The right edge is descending."""
    def equations(x, y):
        return np.vstack((y[1], (inverse_tau * y[0] - rate) / diffusion))

    def edges(left, right):
        return np.array([left[0] - theta_eq,
                         right[0] - theta_eq + barrier_length * right[1]])

    mesh = np.linspace(0.0, width, 81)
    guess = np.vstack((np.full(81, theta_eq), np.zeros(81)))
    sol = solve_bvp(equations, edges, mesh, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    return (diffusion * sol.sol(0.0)[1], -diffusion * sol.sol(width)[1],
            sol.sol(width / 2)[0] - theta_eq)


def speed_with_desorption(width, net_rate, x_s):
    return 2 * net_rate * x_s * np.tanh(width / (2 * x_s))


def wave_to_step_ratio(z):
    """Derived c/v for z = L/x_s."""
    return 1 - z / np.sinh(z)


def move_steps(start, period, from_front, from_behind, duration):
    """Integrate the discrete steps on a periodic vicinal surface."""
    def velocity(t, x):
        width = np.roll(x, -1) - x
        width[-1] += period
        return from_front(width) + np.roll(from_behind(width), 1)

    sol = solve_ivp(velocity, (0.0, duration), start, method="DOP853",
                    rtol=1e-12, atol=1e-11, t_eval=[duration])
    assert sol.success
    return sol.y[:, -1]


def measure_wave(n_steps, width, from_front, from_behind, duration):
    """Growth rate and laboratory speed of a small density wave."""
    index = np.arange(n_steps)
    k = 2 * np.pi / (n_steps * width)
    start = width * (index + 0.01 * np.cos(2 * np.pi * index / n_steps))
    end = move_steps(start, n_steps * width, from_front, from_behind, duration)
    ratio = np.sum(np.exp(-1j * k * end)) / np.sum(np.exp(-1j * k * start))
    exponent = np.log(ratio) / duration
    return exponent.real, -exponent.imag / k


# --- Terrace diffusion with desorption: speed and derivative of the flux
rate, diff, tau, theta0 = 0.7, 1.3, 2.0, 0.2
x_s_test = np.sqrt(diff * tau)
net = rate - theta0 / tau
for w in (0.8, 2.5, 6.0):
    left, right, _ = terrace(w, rate, diff, 1 / tau, theta0)
    assert abs((left + right) / speed_with_desorption(w, net, x_s_test) - 1) < 1e-6

    def numerical_flux(density):
        return density * sum(terrace(1 / density, rate, diff, 1 / tau, theta0)[:2])

    dens = 1 / w
    delta = 0.01 * dens
    c_numeric = (numerical_flux(dens + delta) - numerical_flux(dens - delta)) / (2 * delta)
    c_formula = (left + right) * wave_to_step_ratio(w / x_s_test)
    assert abs(c_numeric / c_formula - 1) < 2e-3  # finite-difference error

# --- No desorption: flux independent of density, with or without a barrier
for w in (0.8, 2.5, 6.0):
    for d in (0.0, 3.0):
        left, right, middle = terrace(w, rate, diff, 0.0, theta0, d)
        assert abs((left + right) / w - rate) < 1e-7
        assert abs(left - rate * w * (w / 2 + d) / (w + d)) < 1e-7
        if d == 0.0:
            assert abs(middle - rate * w**2 / (8 * diff)) < 1e-7

# --- Discrete steps with desorption: measured wave speed against dq/drho
desorption_rows = []
for z in (0.5, 2.0, 5.0):
    half_speed = lambda w, z=z: 0.5 * speed_with_desorption(w, 1.0, 1 / z)
    _, c_measured = measure_wave(200, 1.0, half_speed, half_speed, 20.0)
    measured_ratio = c_measured / speed_with_desorption(1.0, 1.0, 1 / z)
    assert abs(measured_ratio - wave_to_step_ratio(z)) < 5e-4  # finite wavelength
    desorption_rows.append((z, wave_to_step_ratio(z), measured_ratio))


# --- Large disturbance without desorption, after half a crossing
def standing_profile_error(n_steps, depth=0.4):
    k = 2 * np.pi / n_steps
    index = np.arange(n_steps, dtype=float)
    count = lambda x: x + depth * np.sin(k * x) / k
    x = index.copy()
    for _ in range(60):
        x -= (count(x) - index) / (1 + depth * np.cos(k * x))
    assert np.max(np.abs(count(x) - index)) < 1e-9
    half = lambda w: 0.5 * w
    duration = n_steps / 2
    end = move_steps(x, float(n_steps), half, half, duration)
    amplitude = depth / k
    standing = np.max(np.abs(count(end) - index - duration)) / amplitude
    carried = np.max(np.abs(end - x - duration)) / amplitude
    return standing, carried


error_100, _ = standing_profile_error(100)
error_200, carried_200 = standing_profile_error(200)
assert error_200 < 0.01 and carried_200 > 1.0
assert 3.5 < error_100 / error_200 < 4.5  # falls as wavelength to power -2

# --- Barrier at descending edges: a small wave is damped, its drift is unchanged
d = 3.0
front = lambda w: w * (w / 2 + d) / (w + d)
behind = lambda w: w * (w / 2) / (w + d)
phi = 2 * np.pi / 40
growth, drift = measure_wave(40, 1.0, front, behind, 40.0)
asymmetry = d**2 / (1 + d)**2
assert abs(-growth / (asymmetry * (1 - np.cos(phi))) - 1) < 2e-3
assert abs(drift / (1 - np.sin(phi) / phi) - 1) < 2e-3

# --- Group speed from measured frequencies of neighbouring wavelengths
half = lambda w: 0.5 * w
k39, k41 = 2 * np.pi / 39, 2 * np.pi / 41
omega39 = k39 * measure_wave(39, 1.0, half, half, 39.0)[1]
omega41 = k41 * measure_wave(41, 1.0, half, half, 41.0)[1]
group_measured = (omega39 - omega41) / (k39 - k41)
assert abs(group_measured / (1 - np.cos(phi)) - 1) < 0.01

# --- Step repulsion: relaxation obtained directly from the energy
def repulsion_energy(x):
    w = np.roll(x, -1) - x
    w[-1] += len(x)
    return np.sum(1 / w**2)


wave = 0.01 * np.cos(phi * np.arange(40))
positions = np.arange(40) + wave
potential = np.empty(40)
for n in range(40):
    shift = np.zeros(40)
    shift[n] = 1e-4
    potential[n] = (repulsion_energy(positions + shift)
                    - repulsion_energy(positions - shift)) / 2e-4
relax_velocity = np.roll(potential, -1) - 2 * potential + np.roll(potential, 1)
relax_numeric = -np.dot(relax_velocity, wave) / np.dot(wave, wave)
assert abs(relax_numeric / (6 * (2 - 2 * np.cos(phi))**2) - 1) < 0.01

# --- Worked example: illustrative inputs for slow homoepitaxy, Si(111) geometry
# e_adatom gives a dilute adatom gas; the coverage reported for real Si(111)
# at 1200 K is roughly three orders of magnitude higher.
temperature = 1200.0       # K
miscut = 0.5               # degree
deposition = 0.1           # bilayer/s
n_wave = 40                # steps in one wavelength
attempt = 1e13             # 1/s
e_diffusion = 1.0          # eV
e_desorption = 3.2         # eV
e_adatom = 1.0             # eV, cost of an adatom taken from a step
step_energy = 0.3          # eV/nm
repulsion = 0.05           # eV nm, energy per length is repulsion/width^2

kT = const.k * temperature / const.e
lattice = const.physical_constants["lattice parameter of silicon"][0] * 1e9
height = lattice / np.sqrt(3)
hop = lattice / np.sqrt(2)
atom_area = hop**2 * np.sqrt(3) / 4
L = height / np.tan(np.radians(miscut))
v = deposition * L
wavelength = n_wave * L
crossing = n_wave / deposition
phi = 2 * np.pi / n_wave
drift_formula = v * (1 - np.sin(phi) / phi)
half_example = lambda w: 0.5 * deposition * w
growth_example, drift_measured = measure_wave(n_wave, L, half_example,
                                              half_example, crossing)
assert abs(drift_measured / drift_formula - 1) < 2e-3
assert abs(growth_example * crossing) < 1e-5

D = 0.25 * hop**2 * attempt * np.exp(-e_diffusion / kT)
lifetime = np.exp(e_desorption / kT) / attempt
x_s = np.sqrt(D * lifetime)
theta_eq = np.exp(-e_adatom / kT)
sublimation = theta_eq / lifetime
v_desorbing = speed_with_desorption(L, deposition - sublimation, x_s)
c_desorption = v_desorbing * wave_to_step_ratio(L / x_s)
peclet = v * L / D
amplitude_left = np.exp(-deposition * (1 - np.cos(phi)) * crossing)
repulsion_rate = (D * theta_eq / kT * 6 * repulsion * atom_area / L**5
                  * (2 - 2 * np.cos(phi))**2)
excess = deposition * L**2 / (8 * D)
driving = kT * np.log(1 + excess / theta_eq)
barrier = np.pi * step_energy**2 * atom_area / driving
critical_radius = step_energy * atom_area / driving
island_cost = lambda r: 2 * np.pi * r * step_energy - np.pi * r**2 * driving / atom_area
best = minimize_scalar(lambda r: -island_cost(r),
                       bounds=(0, 5 * critical_radius), method="bounded")
assert abs(-best.fun / barrier - 1) < 1e-6

# The example must lie in the regime claimed for it.
assert c_desorption < 0.1 * drift_formula and sublimation < 0.01 * deposition
assert peclet < 1e-2 and repulsion_rate * crossing < 1e-2 and barrier / kT > 50

print("INPUTS (Si(111) geometry, illustrative energies; real adatom coverage is far higher)")
print(f"temperature = {temperature:.0f} K; kT = {kT:.4f} eV")
print(f"miscut = {miscut:.1f} degree")
print(f"deposition rate F = {deposition:.2f} bilayer/s")
print(f"steps per wavelength N = {n_wave}")
print(f"attempt frequency = {attempt:.1e} 1/s")
print(f"diffusion energy = {e_diffusion:.1f} eV")
print(f"desorption energy = {e_desorption:.1f} eV")
print(f"adatom formation energy = {e_adatom:.1f} eV")
print(f"step energy = {step_energy:.2f} eV/nm")
print(f"step repulsion coefficient = {repulsion:.3f} eV nm")
print("STEP FLOW AND STANDING WAVE (small amplitude)")
print(f"step height = {height:.4f} nm")
print(f"terrace width L = {L:.2f} nm")
print(f"step density = {1 / L:.5f} 1/nm")
print(f"step speed v = {v:.3f} nm/s = {v * 3.6:.2f} um/h")
print(f"film growth rate = {deposition * height * 3600:.1f} nm/h")
print(f"wavelength = {wavelength:.0f} nm")
print(f"time for steps to cross one wavelength = {crossing:.0f} s")
print(f"phase per step phi = {phi:.4f} rad")
print(f"crest drift, formula = {drift_formula:.5f} nm/s")
print(f"crest drift, moving-step simulation = {drift_measured:.5f} nm/s")
print(f"crest drift / step speed = {drift_formula / v:.5f}")
print(f"crest shift during one crossing = {drift_formula * crossing:.2f} nm")
print(f"group speed = {v * (1 - np.cos(phi)):.5f} nm/s")
print("NEGLECTED EFFECTS")
print(f"diffusion coefficient D = {D:.2e} nm^2/s")
print(f"adatom lifetime = {lifetime:.2f} s")
print(f"desorption length x_s = {x_s:.0f} nm")
print(f"L/x_s = {L / x_s:.5f}")
print(f"sublimation rate = {sublimation:.2e} bilayer/s")
print(f"wave speed caused by desorption = {c_desorption:.2e} nm/s")
print(f"finite diffusion speed, v*L/D = {peclet:.2e}")
print(f"amplitude left after one crossing, one-sided limit = {amplitude_left:.3f}")
print(f"damping rate from step repulsion = {repulsion_rate:.2e} 1/s")
print(f"equilibrium adatom coverage = {theta_eq:.2e}")
print(f"peak excess adatom coverage = {excess:.2e}")
print(f"peak relative supersaturation = {excess / theta_eq:.4f}")
print(f"island nucleation barrier = {barrier:.1f} eV = {barrier / kT:.0f} kT")
print("WAVE SPEED / STEP SPEED WITH DESORPTION (dimensionless)")
for z, formula, measured in desorption_rows:
    print(f"L/x_s = {z:.1f}: formula {formula:.4f}, simulation {measured:.4f}")
print("LARGE WAVE, 40 % DENSITY MODULATION, HALF A CROSSING")
print(f"standing-profile error / count amplitude, N=100: {error_100:.5f}")
print(f"standing-profile error / count amplitude, N=200: {error_200:.5f}")
print(f"carried-profile position error in mean terrace widths / count amplitude, N=200: {carried_200:.2f}")
print("BARRIER TEST (lengths in L, rates in F, N=40)")
print(f"attachment length d = {d:.1f}; asymmetry s = {asymmetry:.4f}")
print(f"measured damping rate = {-growth:.6f}; measured drift/v = {drift:.6f}")
print("every check passed")
```

Printed output:

```
INPUTS (Si(111) geometry, illustrative energies; real adatom coverage is far higher)
temperature = 1200 K; kT = 0.1034 eV
miscut = 0.5 degree
deposition rate F = 0.10 bilayer/s
steps per wavelength N = 40
attempt frequency = 1.0e+13 1/s
diffusion energy = 1.0 eV
desorption energy = 3.2 eV
adatom formation energy = 1.0 eV
step energy = 0.30 eV/nm
step repulsion coefficient = 0.050 eV nm
STEP FLOW AND STANDING WAVE (small amplitude)
step height = 0.3136 nm
terrace width L = 35.93 nm
step density = 0.02783 1/nm
step speed v = 3.593 nm/s = 12.93 um/h
film growth rate = 112.9 nm/h
wavelength = 1437 nm
time for steps to cross one wavelength = 400 s
phase per step phi = 0.1571 rad
crest drift, formula = 0.01476 nm/s
crest drift, moving-step simulation = 0.01476 nm/s
crest drift / step speed = 0.00411
crest shift during one crossing = 5.90 nm
group speed = 0.04424 nm/s
NEGLECTED EFFECTS
diffusion coefficient D = 2.33e+07 nm^2/s
adatom lifetime = 2.75 s
desorption length x_s = 8001 nm
L/x_s = 0.00449
sublimation rate = 2.29e-05 bilayer/s
wave speed caused by desorption = 1.21e-05 nm/s
finite diffusion speed, v*L/D = 5.55e-06
amplitude left after one crossing, one-sided limit = 0.611
damping rate from step repulsion = 2.76e-09 1/s
equilibrium adatom coverage = 6.31e-05
peak excess adatom coverage = 6.93e-07
peak relative supersaturation = 0.0110
island nucleation barrier = 16.0 eV = 155 kT
WAVE SPEED / STEP SPEED WITH DESORPTION (dimensionless)
L/x_s = 0.5: formula 0.0405, simulation 0.0406
L/x_s = 2.0: formula 0.4486, simulation 0.4486
L/x_s = 5.0: formula 0.9326, simulation 0.9326
LARGE WAVE, 40 % DENSITY MODULATION, HALF A CROSSING
standing-profile error / count amplitude, N=100: 0.00927
standing-profile error / count amplitude, N=200: 0.00238
carried-profile position error in mean terrace widths / count amplitude, N=200: 1.86
BARRIER TEST (lengths in L, rates in F, N=40)
attachment length d = 3.0; asymmetry s = 0.5625
measured damping rate = 0.006925; measured drift/v = 0.004107
every check passed
```
